# Temperature rise of a nanometre-sized hot disc on silica: a program that tests the result

```python
# Result under test: an isothermal disc of radius a on a half-space of
# conductivity k, fed with power P, rises by P/(4 k a) in steady conduction.
# The free face is adiabatic. Dimensionless tests use a = k = 1.
# h: depth of an ideal heat sink; G: interface conductance; D: diffusivity;
# C: heat capacity per volume; v, l: carrier speed and mean free path.
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.special import ellipe, ellipk

pi = np.pi


def field(r, z):
    """Spheroidal solution for unit disc temperature and unit radius."""
    s = r*r + z*z - 1.0
    zeta = np.sqrt(max(0.0, (s + np.sqrt(s*s + 4*z*z))/2))
    return 2/pi*np.arctan2(1.0, zeta)


def sphere_flux(k_front, k_back, radius=1.5):
    """Heat leaving a finite sphere, from numerical radial derivatives."""
    def integrand(theta):
        d = 1e-5
        sn, cs = np.sin(theta), np.cos(theta)
        slope = (field((radius+d)*sn, (radius+d)*cs)
                 - field((radius-d)*sn, (radius-d)*cs))/(2*d)
        return -2*pi*radius**2*sn*slope
    front = quad(integrand, 0, pi/2, epsabs=1e-8)[0]
    back = quad(integrand, pi/2, pi, epsabs=1e-8)[0]
    return k_front*front + k_back*back


# The field is harmonic, meets the boundary conditions and carries 4 k a.
d = 1e-3
for r, z in [(0.7, 0.5), (1.4, 0.6), (0.4, 1.3)]:
    c = field(r, z)
    lap = ((field(r+d, z) + field(r-d, z) - 2*c)/d**2
           + (field(r+d, z) - field(r-d, z))/(2*d*r)
           + (field(r, z+d) + field(r, z-d) - 2*c)/d**2)
    assert abs(lap) < 1e-4
assert abs(field(0.6, 0.0) - 1) < 1e-7
assert abs((field(1.5, 1e-4) - field(1.5, 0.0))/1e-4) < 1e-3
assert abs(sphere_flux(1.0, 0.0) - 4) < 1e-5
assert abs(sphere_flux(1.4, 1.0) - 4*2.4) < 1e-4


def uniform_disc(r, b):
    """Surface rise at r due to unit flux over radius b, with k = 1."""
    low, high = np.minimum(r, b), np.maximum(r, b)
    m = (low/high)**2
    inside = ellipe(m)
    outside = ellipe(m) - (1-m)*ellipk(m)
    return 2*high/pi*np.where(r <= b, inside, outside)


# Check the disc kernel by summing surface point sources.
r_in = 0.6
chord = quad(lambda p: -r_in*np.cos(p)
             + np.sqrt(1-(r_in*np.sin(p))**2), 0, 2*pi)[0]
assert abs(chord/(2*pi) - uniform_disc(r_in, 1.0)) < 1e-7
r_out = 1.7
direct = dblquad(lambda p, s: s/(2*pi*np.sqrt(
    r_out**2 + s*s - 2*r_out*s*np.cos(p))), 0, 1, 0, 2*pi)[0]
assert abs(direct - uniform_disc(r_out, 1.0)) < 1e-6

# Unknown flux is constant on each annulus; annuli are narrow at the rim.
n_ring = 200
edges = np.sin(np.linspace(0, pi/2, n_ring+1))
radii = np.sin((np.arange(n_ring)+0.5)*pi/(2*n_ring))
areas = pi*np.diff(edges**2)
kernel = (uniform_disc(radii[:, None], edges[None, 1:])
          - uniform_disc(radii[:, None], edges[None, :-1]))


def solve_disc(depth=None, interface=0.0):
    """Return heater resistance, mean surface resistance and flux."""
    matrix = kernel.copy()
    if depth is not None:
        sum_r = radii[:, None] + radii[None, :]
        product = 4*radii[:, None]*radii[None, :]
        n_image = 60
        for n in range(1, n_image+1):
            dist2 = sum_r**2 + (2*n*depth)**2
            ring = 2/pi*ellipk(product/dist2)/np.sqrt(dist2)
            # Half weight on the last term speeds the alternating sum.
            weight = 0.5 if n == n_image else 1.0
            matrix += weight*2*(-1)**n*ring*areas[None, :]/(2*pi)
    matrix += interface*np.eye(n_ring)
    flux = np.linalg.solve(matrix, np.ones(n_ring))
    power = areas @ flux
    return 1/power, 1/power - interface/pi, flux


c_numeric, _, flux_numeric = solve_disc()
assert abs(c_numeric - 0.25) < 0.00125
middle = (radii > 0.1) & (radii < 0.9)
flux_formula = 2/(pi*np.sqrt(1-radii**2))
assert np.max(abs(flux_numeric/flux_formula-1)[middle]) < 0.02

# Uniform flux: mean and central rise from the defining integrals.
c_mean = 8/(3*pi**2)
c_centre = 1/pi
mean_integral = quad(lambda r: 2*r*uniform_disc(r, 1.0), 0, 1)[0]/pi
assert abs(mean_integral - c_mean) < 1e-7
centre_integral = quad(lambda r: 2*pi*r/(2*pi*r), 0, 1)[0]/pi
assert abs(centre_integral - c_centre) < 1e-10

# Distant sink: compare the full numerical solution with the image law.
c_far = solve_disc(depth=10.0)[0]
far_drop = np.log(2)/(2*pi*10)
assert abs((c_numeric-c_far)/far_drop - 1) < 0.02

# Example inputs. All material values except k are rough typical values.
P, a, k = 1e-6, 1e-9, 1.4
voltage = 1.0
k_hafnia, k_silicon = 1.0, 100.0
density, specific_heat, v = 2200.0, 740.0, 4100.0
slope_k, T_room, T_use = 1e-3, 300.0, 398.0
G = 1e8
E_act = 0.5
scale = P/(k*a)
rise = P/(4*k*a)
assert abs(c_numeric*scale - 180) < 3

# Finite silica layers; a straight heat column gives an upper bound.
layers = {}
for h_nm in (10, 2, 1):
    c_layer = solve_disc(depth=h_nm*1e-9/a)[0]
    column = h_nm*1e-9/(a*pi)
    assert c_layer < min(c_numeric, column)
    layers[h_nm] = c_layer*scale
assert layers[10] > layers[2] > layers[1]


def kirchhoff_rise(T0):
    """Rise for k(T) = k [1 + slope_k (T - T_room)]."""
    k0 = k*(1+slope_k*(T0-T_room))
    b = k*slope_k
    return (-k0 + np.sqrt(k0*k0 + 2*b*P/(4*a)))/b


# Integrate the nonlinear heat equation from disc to infinity.
for T0 in (T_room, T_use):
    def heat_slope(u, T):
        return [-P/(2*pi*a*k*(1+slope_k*(T[0]-T_room)))]
    path = solve_ivp(heat_slope, (0, pi/2), [T0+kirchhoff_rise(T0)],
                     rtol=1e-9, atol=1e-9)
    assert path.success and abs(path.y[0, -1]-T0) < 1e-4

# Carrier moments fix the free path and the one-sided conductance.
C = density*specific_heat
one_way = quad(lambda t: np.cos(t)*np.sin(t)/2, 0, pi/2)[0]
diffusive = quad(lambda t: np.cos(t)**2*np.sin(t)/2, 0, pi)[0]
assert abs(one_way-0.25) < 1e-10 and abs(diffusive-1/3) < 1e-10
mean_path = 3*k/(C*v)
G_carrier = C*v/4
interface_results = []
for conductance in (G, G_carrier):
    extra = k/(conductance*a)
    c_heater, c_surface, _ = solve_disc(interface=extra)
    assert 0.249 < c_surface < c_mean+0.001
    interface_results.append((c_heater*scale, c_surface*scale,
                              P/(conductance*pi*a*a)))

# Late transient: integrate the heat kernel for a uniformly heated disc.
t_test = 1000.0
partial = quad(lambda x: 2/np.sqrt(pi)*(-np.expm1(-1/(4*x*x))),
               0, np.sqrt(t_test), epsabs=1e-10, limit=200)[0]
late_deficit = pi/(2*pi**1.5*np.sqrt(t_test))
assert abs((1-partial)/late_deficit-1) < 0.005
D = k/C
time_scale = a*a/D
time_one_percent = (2*a/(pi**1.5*0.01))**2/D

# Arrhenius acceleration, checked by integrating its temperature slope.
kb_ev = k_boltzmann/e_charge


def acceleration(T0, dT):
    return np.exp(E_act/kb_ev*(1/T0-1/(T0+dT)))


rise_use = kirchhoff_rise(T_use)
for T0, dT in ((T_room, rise), (T_use, rise_use)):
    log_rate = quad(lambda T: E_act/(kb_ev*T*T), T0, T0+dT)[0]
    assert abs(np.exp(log_rate)/acceleration(T0, dT)-1) < 1e-7


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Power", P*1e6, "uW")
show("Voltage", voltage, "V")
show("Current", P/voltage*1e6, "uA")
show("Disc radius", a*1e9, "nm")
show("Silica conductivity", k, "W/(m K)")
show("Coefficient c, formula", 0.25, "(dimensionless)")
show("Coefficient c, integral equation", c_numeric, "(dimensionless)", 5)
show("Thermal resistance", rise/P*1e-6, "K/uW")
show("Main temperature rise", rise, "K")
show("Rise from integral equation", c_numeric*scale, "K")
show("Mean heat flux", P/(pi*a*a)*1e-4, "W/cm2", 3)
show("Rise at 1 nm depth on axis", rise*field(0, 1e-9/a), "K")
show("Rise at 5 nm depth on axis", rise*field(0, 5e-9/a), "K", 3)
show("Uniform flux, mean rise", c_mean*scale, "K")
show("Uniform flux, central rise", c_centre*scale, "K")
show("Hafnia-like backing conductivity, rough", k_hafnia, "W/(m K)")
show("Rise with hafnia-like backing", P/(4*a*(k+k_hafnia)), "K", 3)
show("Silicon-like backing conductivity, rough", k_silicon, "W/(m K)")
# Free paths in silicon are tens of nanometres, so Fourier's law gives far
# too small a rise for a 1 nm contact; the ballistic limit is near 120 K.
show("Fourier-law rise with silicon-like backing, far too low",
     P/(4*a*(k+k_silicon)), "K", 3)
for h_nm, value in layers.items():
    show(f"Rise, {h_nm} nm silica on ideal sink", value, "K")
show("Image-law drop for 10 nm layer", np.log(2)*P/(2*pi*k*1e-8), "K", 3)
show("Relative conductivity slope, rough", slope_k, "1/K")
show("Room temperature", T_room, "K")
show("Rise with variable conductivity, room", kirchhoff_rise(T_room), "K")
show("Temperature of use", T_use, "K")
show("Rise with variable conductivity, use", rise_use, "K")
show("Interface conductance, rough", G*1e-6, "MW/(m2 K)")
show("Interface temperature drop", interface_results[0][2], "K")
show("Heater rise with interface", interface_results[0][0], "K")
show("Mean silica surface rise with interface",
     interface_results[0][1], "K")
show("Silica density, rough", density, "kg/m3")
show("Silica specific heat, rough", specific_heat, "J/(kg K)")
show("Carrier speed, rough", v, "m/s")
show("Grey carrier mean free path", mean_path*1e9, "nm", 3)
show("Free path over disc radius", mean_path/a, "(dimensionless)", 3)
show("One-way carrier conductance", G_carrier*1e-6, "MW/(m2 K)")
show("Carrier-limited extra drop", interface_results[1][2], "K", 3)
show("Rough heater rise with carrier limit", interface_results[1][0], "K", 3)
show("Diffusion time a^2/D", time_scale*1e12, "ps", 3)
show("Time to within 1 percent of steady rise",
     time_one_percent*1e9, "ns", 3)
show("Activation energy, assumed", E_act, "eV")
show("Rate factor from room temperature, main rise",
     acceleration(T_room, rise), "(dimensionless)", 3)
show("Rate factor from temperature of use, variable k",
     acceleration(T_use, rise_use), "(dimensionless)", 3)
print("tests ok")
```

Running it gives:

```
Power: 1 uW
Voltage: 1 V
Current: 1 uA
Disc radius: 1 nm
Silica conductivity: 1.4 W/(m K)
Coefficient c, formula: 0.25 (dimensionless)
Coefficient c, integral equation: 0.25 (dimensionless)
Thermal resistance: 178.6 K/uW
Main temperature rise: 178.6 K
Rise from integral equation: 178.6 K
Mean heat flux: 3.18e+07 W/cm2
Rise at 1 nm depth on axis: 89.29 K
Rise at 5 nm depth on axis: 22.4 K
Uniform flux, mean rise: 193 K
Uniform flux, central rise: 227.4 K
Hafnia-like backing conductivity, rough: 1 W/(m K)
Rise with hafnia-like backing: 104 K
Silicon-like backing conductivity, rough: 100 W/(m K)
Fourier-law rise with silicon-like backing, far too low: 2.47 K
Rise, 10 nm silica on ideal sink: 170.7 K
Rise, 2 nm silica on ideal sink: 141.1 K
Rise, 1 nm silica on ideal sink: 111.9 K
Image-law drop for 10 nm layer: 7.88 K
Relative conductivity slope, rough: 0.001 1/K
Room temperature: 300 K
Rise with variable conductivity, room: 165 K
Temperature of use: 398 K
Rise with variable conductivity, use: 152.1 K
Interface conductance, rough: 100 MW/(m2 K)
Interface temperature drop: 3183 K
Heater rise with interface: 3376 K
Mean silica surface rise with interface: 192.8 K
Silica density, rough: 2200 kg/m3
Silica specific heat, rough: 740 J/(kg K)
Carrier speed, rough: 4100 m/s
Grey carrier mean free path: 0.629 nm
Free path over disc radius: 0.629 (dimensionless)
One-way carrier conductance: 1669 MW/(m2 K)
Carrier-limited extra drop: 191 K
Rough heater rise with carrier limit: 382 K
Diffusion time a^2/D: 1.16 ps
Time to within 1 percent of steady rise: 1.5 ns
Activation energy, assumed: 0.5 eV
Rate factor from room temperature, main rise: 1.36e+03 (dimensionless)
Rate factor from temperature of use, variable k: 56.3 (dimensionless)
tests ok
```
